# Why Converged Energies Do Not Certify Forces in Relaxed Hafnia Structures: verification in Python

```python
# Result under test: for Kohn-Sham trial orbitals with a small error delta,
#   energy error  dE = (1/2) delta.K.delta   (second order)
#   force error   dF = x0'.K.delta           (first order)
#   |dF| <= sqrt(2 dE Dk),  Dk = k_frozen - k = x0'.K.x0'
# x: occupied-virtual mixing coefficients; x0(R): their self-consistent values;
# x0' = dx0/dR; K: Hessian of the energy in x; R: an ionic coordinate;
# k: true force constant; k_frozen: force constant with x held fixed.
# Part 1: 1D periodic model in a fixed basis (hartree, bohr).
# Part 2: HfO2 molecule, PBE/def2-SVP (eV, angstrom).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, dft

# ---------------- Part 1: one-dimensional Kohn-Sham model ----------------
L, n_grid, n_occ = 10.0, 41, 3
Z1, Z2, kappa, smear, c_x = 4.0, 2.0, 0.5, 0.5, 0.3
k_spring, R_spring = 2.0, 3.0
dx = L / n_grid
grid = dx * np.arange(n_grid)
G = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
u_G = 2 * kappa / (kappa**2 + G**2)          # repulsion exp(-kappa|x|)
g_G = np.exp(-0.5 * (smear * G)**2)          # smearing of each ion
T = np.fft.ifft((G**2 / 2)[:, None] * np.fft.fft(np.eye(n_grid), axis=0),
                axis=0).real


def ion_potential(R):
    waves = Z1 * np.cos(np.outer(grid, G)) + Z2 * np.cos(np.outer(grid - R, G))
    return -waves @ (u_G * g_G) / L


def density(C):
    return 2 * np.sum(C**2, axis=1) / dx


def hartree(n):
    return np.fft.ifft(u_G * np.fft.fft(n)).real


def energy(C, R):
    n = density(C)
    ions = Z1 * Z2 * np.sum(u_G * g_G**2 * np.cos(G * R)) / L
    field = n * ion_potential(R) + 0.5 * n * hartree(n) - c_x * n**(4 / 3)
    return (2 * np.trace(C.T @ T @ C) + dx * field.sum() + ions
            + 0.5 * k_spring * (R - R_spring)**2)


def hf_force(C, R):
    dv_dR = -Z2 * np.sin(np.outer(grid - R, G)) @ (G * u_G * g_G) / L
    dions = -Z1 * Z2 * np.sum(u_G * g_G**2 * G * np.sin(G * R)) / L
    return -dx * density(C) @ dv_dR - dions - k_spring * (R - R_spring)


def scf(R):
    n, v_ion = np.full(n_grid, 2 * n_occ / L), ion_potential(R)
    for _ in range(3000):
        v = v_ion + hartree(n) - 4 / 3 * c_x * np.cbrt(n)
        eps, C = np.linalg.eigh(T + np.diag(v))
        step = density(C[:, :n_occ]) - n
        if np.abs(step).max() < 1e-12:
            return C, eps
        n = n + 0.3 * step
    raise AssertionError("model SCF did not converge")


def ground(R):
    return scf(R)[0][:, :n_occ]


R_eq = brentq(lambda R: hf_force(ground(R), R), 2.0, 4.5, xtol=1e-11)
C_all, levels = scf(R_eq)
Co, Cv = C_all[:, :n_occ], C_all[:, n_occ:]


def coords(C):
    return Cv.T @ C @ np.linalg.inv(Co.T @ C)


def trial(x):
    return np.linalg.qr(Co + Cv @ x)[0]


h = 1e-3
R_test = R_eq + 0.3                          # a place with nonzero force
F_hf = hf_force(ground(R_test), R_test)
F_fd = -(energy(ground(R_test + h), R_test + h)
         - energy(ground(R_test - h), R_test - h)) / (2 * h)
assert abs(F_hf - F_fd) < 1e-5 * max(1, abs(F_fd))

C_plus, C_minus = ground(R_eq + h), ground(R_eq - h)
k_model = -(hf_force(C_plus, R_eq + h) - hf_force(C_minus, R_eq - h)) / (2 * h)
kf_model = -(hf_force(Co, R_eq + h) - hf_force(Co, R_eq - h)) / (2 * h)
response = (coords(C_plus) - coords(C_minus)) / (2 * h)

# error direction: charge sloshing, made by a smooth modulation of the orbitals
slosh = np.sin(2 * np.pi * grid / L) + 0.5 * np.cos(4 * np.pi * grid / L)
X = Cv.T @ (slosh[:, None] * Co)
X /= np.linalg.norm(X)
E_eq, F_eq = energy(Co, R_eq), hf_force(Co, R_eq)
sizes = np.array([1e-2, 1e-3])
dE_m = np.array([energy(trial(s * X), R_eq) - E_eq for s in sizes])
dF_m = np.array([hf_force(trial(s * X), R_eq) - F_eq for s in sizes])
order_E = np.log10(dE_m[0] / dE_m[1])
order_F = np.log10(abs(dF_m[0] / dF_m[1]))
assert abs(order_E - 2) < 0.05 and abs(order_F - 1) < 0.05


def hessian_form(a, b, s=1e-3):
    e = [energy(trial(s * (p * a + q * b)), R_eq)
         for p, q in ((1, 1), (1, -1), (-1, 1), (-1, -1))]
    return (e[0] - e[1] - e[2] + e[3]) / (4 * s * s)


slope_F = (hf_force(trial(1e-3 * X), R_eq)
           - hf_force(trial(-1e-3 * X), R_eq)) / 2e-3
slope_K = hessian_form(response, X)
soft_K = hessian_form(response, response)
assert abs(slope_F - slope_K) < 1e-3 * abs(slope_K)
assert abs(kf_model - k_model - soft_K) < 1e-3 * soft_K
assert np.all(dF_m**2 <= 2 * dE_m * (kf_model - k_model) * 1.02)

# relaxation driven by the force of slightly wrong orbitals
R_false = brentq(lambda R: hf_force(trial(coords(ground(R)) + 1e-3 * X), R),
                 R_eq - 0.3, R_eq + 0.3, xtol=1e-11)
shift_pred = dF_m[1] / k_model
excess = energy(ground(R_false), R_false) - E_eq
excess_pred = dF_m[1]**2 / (2 * k_model)
assert abs(R_false - R_eq - shift_pred) < 0.03 * abs(shift_pred)
assert abs(excess - excess_pred) < 0.06 * excess_pred

print("MODEL (1D, hartree atomic units)")
print(f"relaxed R = {R_eq:.5f} bohr, gap = "
      f"{levels[n_occ] - levels[n_occ - 1]:.4f} hartree")
print(f"force at R+0.3: Hellmann-Feynman {F_hf:.7f}, -dE/dR {F_fd:.7f} Ha/bohr")
for s, e, f in zip(sizes, dE_m, dF_m):
    print(f"orbital error {s:.0e}: dE = {e:.4e} Ha, dF = {f:.4e} Ha/bohr")
print(f"measured orders: energy {order_E:.3f}, force {order_F:.3f}")
print(f"dF/error: direct {slope_F:.6f}, x0'.K.X {slope_K:.6f} Ha/bohr")
print(f"k = {k_model:.5f}, k_frozen = {kf_model:.5f} Ha/bohr^2")
print(f"k_frozen-k = {kf_model - k_model:.5f}, x0'.K.x0' = {soft_K:.5f} Ha/bohr^2")
print(f"false minimum shift {R_false - R_eq:.4e}, dF/k {shift_pred:.4e} bohr")
print(f"its true energy excess {excess:.4e}, dF^2/2k {excess_pred:.4e} Ha")

# ---------------- Part 2: HfO2 molecule ----------------
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
r0, angle, step = 1.80, 107.0, 0.005         # angstrom, degree, angstrom


def molecule(r):
    a = np.radians(angle)
    mol = gto.M(atom=[["Hf", (0, 0, 0)], ["O", (r, 0, 0)],
                      ["O", (r0 * np.cos(a), r0 * np.sin(a), 0)]],
                basis="def2-svp", ecp={"Hf": "def2-svp"}, verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "pbe,pbe"
    mf.grids.level = 1
    mf.small_rho_cutoff = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 3e-7, 60
    hcore, overlap = mf.get_hcore(), mf.get_ovlp()
    mf.get_hcore = lambda *args: hcore       # computed once, then reused
    mf.get_ovlp = lambda *args: overlap
    return mf


def trial_energy(mf, C):
    """Energy in eV of orbitals with given coefficients, re-orthonormalized."""
    D = 2 * C @ np.linalg.solve(C.T @ mf.get_ovlp() @ C, C.T)
    return HARTREE * mf.energy_tot(D, mf.get_hcore(), mf.get_veff(mf.mol, D))


def occupied(mf):
    return mf.mo_coeff[:, mf.mo_occ > 0]


mid, far, near = molecule(r0), molecule(r0 + step), molecule(r0 - step)
history = []
mid.callback = lambda env: history.append(
    (HARTREE * env["e_tot"], env["mo_coeff"][:, env["mo_occ"] > 0].copy()))
mid.kernel()
mid.callback = None
for mf in (far, near):
    mf.kernel(dm0=np.asarray(mid.make_rdm1()))
assert mid.converged and far.converged and near.converged


def trial_force(C):
    """Force in eV/angstrom on the moving O at fixed orbital coefficients."""
    return -(trial_energy(far, C) - trial_energy(near, C)) / (2 * step)


Mo, Mv = occupied(mid), mid.mo_coeff[:, mid.mo_occ == 0]
E0, F0 = trial_energy(mid, Mo), trial_force(Mo)
E_far, E_near = HARTREE * far.e_tot, HARTREE * near.e_tot
F_total = -(E_far - E_near) / (2 * step)
k = (E_far + E_near - 2 * E0) / step**2
k_frozen = (trial_energy(far, Mo) + trial_energy(near, Mo) - 2 * E0) / step**2
Dk = k_frozen - k
grad = mid.nuc_grad_method()
grad.grid_response = True
F_analytic = -grad.kernel()[1, 0] * HARTREE / BOHR
# tolerances: finite step, and the finite quadrature grid of the analytic force
assert abs(F0 - F_total) < 0.01 and abs(F0 - F_analytic) < 0.03
assert k > 0 and Dk > 0

print("HfO2 MOLECULE (PBE, def2-SVP, Hf core potential, grid level 1)")
print(f"bonds {r0:.2f} angstrom, angle {angle:.0f} deg, "
      f"{mid.mol.nelectron} electrons, {mid.mol.nao} basis functions")
print(f"total energy {E0:.4f} eV")
print(f"force on O: fixed coefficients {F0:.4f}, -dE/dr {F_total:.4f}, "
      f"analytic {F_analytic:.4f} eV/A")
print(f"k = {k:.3f}, k_frozen = {k_frozen:.3f}, Dk = {Dk:.3f} eV/A^2")
print(f"harmonic estimate of relaxed bond {r0 + F0 / k:.4f} angstrom")

# orbitals that lag behind the moving atom by a distance d
S = mid.get_ovlp()


def mol_coords(C):
    return Mv.T @ S @ C @ np.linalg.inv(Mo.T @ S @ C)


mol_response = (mol_coords(occupied(far)) - mol_coords(occupied(near))) / (2 * step)
lags, lag_E, lag_F = [0.02, 0.01, 0.005], [], []
for d in lags:
    C = Mo - d * Mv @ mol_response
    lag_E.append(trial_energy(mid, C) - E0)
    lag_F.append(trial_force(C) - F0)
    print(f"lag {d:.3f} A: dE = {lag_E[-1]:.4e} eV, dF = {lag_F[-1]:.4e} eV/A, "
          f"Dk d^2/2 = {Dk * d * d / 2:.4e} eV, Dk d = {Dk * d:.4e} eV/A")
assert abs(lag_E[1] / lag_E[2] - 4) < 0.4
assert abs(lag_F[1] / lag_F[2] - 2) < 0.2
saturation = abs(lag_F[2]) / np.sqrt(2 * lag_E[2] * Dk)
assert abs(saturation - 1) < 0.05
assert abs(lag_F[2] + Dk * lags[2]) < 0.05 * Dk * lags[2]
print(f"smallest lag: |dF| / bound = {saturation:.4f}")

print("real SCF run: cycle, energy error eV, last energy change eV, "
      "|force error| eV/A, bound eV/A")
checked = 0
for i in range(1, len(history)):
    e_i, C_i = history[i]
    err = e_i - E0
    if 1e-6 < err < 0.5:
        f_err = abs(trial_force(C_i) - F0)
        bound = np.sqrt(2 * err * Dk)
        print(f"  {i + 1:2d}  {err:.3e}  {abs(e_i - history[i - 1][0]):.3e}  "
              f"{f_err:.3e}  {bound:.3e}")
        if err < 0.01:                       # leading-order bound applies here
            assert f_err <= 1.1 * bound
            checked += 1
assert checked >= 1

for f_tol in (0.01, 0.001):
    print(f"energy error that, in this basis, guarantees the fixed-coefficient force to {f_tol} eV/A: {f_tol**2 / (2 * Dk):.3e} eV")
e_tol = 1e-5
f_worst = np.sqrt(2 * e_tol * Dk)
print(f"energy error {e_tol:.0e} eV: worst force error {f_worst:.4f} eV/A, "
      f"bond shift {f_worst / k:.5f} A")

# rough crystal estimate: soft polar oxygen mode, one polar O per HfO2 unit;
# Dk is borrowed from the molecule, whose basis functions follow the atoms.
# With orbitals held fixed in space (plane waves) Dk can be hundreds of times
# larger, which raises the shift, polarization error and energy excess.
k_soft, charge, volume = 2.0, 2.5, 33.0      # eV/A^2, e, A^3 (rough values)
u_soft = f_worst / k_soft
dP = charge * const.e * u_soft / volume * 1e16 * 1e6
print(f"ROUGH CRYSTAL ESTIMATE (molecular Dk, far too small for plane waves): k_soft {k_soft} eV/A^2, effective charge {charge} e, "
      f"volume {volume} A^3")
print(f"O shift {u_soft:.5f} A, polarization error {dP:.3f} uC/cm2, "
      f"energy excess {f_worst**2 / (2 * k_soft):.3e} eV")

# sizes of neglected effects
mass = mid.mol.atom_mass_list(isotope_avg=True)[1] * const.atomic_mass
omega = np.sqrt(k * const.e * 1e20 / mass)
quantum = const.hbar * omega / (2 * const.k * 300.0)
rms = np.sqrt(const.hbar / (2 * mass * omega) / np.tanh(quantum)) * 1e10
dm_pbe = np.asarray(mid.make_rdm1())
for mf in (mid, far, near):
    mf.xc = "lda,vwn"
mid.conv_tol, mid.conv_tol_grad = 1e-9, 1e-5
mid.kernel(dm0=dm_pbe)
assert mid.converged
F_lda = trial_force(occupied(mid))
print(f"neglected, functional: LDA-PBE force {F_lda - F0:.4f} eV/A, "
      f"bond shift {(F_lda - F0) / k:.4f} A")
print(f"neglected, O motion at 300 K along the bond, other atoms fixed: rms {rms:.4f} A")
print("OK")
```

Printed output:

```
MODEL (1D, hartree atomic units)
relaxed R = 3.11376 bohr, gap = 0.4536 hartree
force at R+0.3: Hellmann-Feynman -0.6709482, -dE/dR -0.6709481 Ha/bohr
orbital error 1e-02: dE = 2.3150e-04 Ha, dF = -5.0602e-04 Ha/bohr
orbital error 1e-03: dE = 2.3174e-06 Ha, dF = -5.0858e-05 Ha/bohr
measured orders: energy 2.000, force 0.998
dF/error: direct -0.050886, x0'.K.X -0.050886 Ha/bohr
k = 2.27620, k_frozen = 2.77327 Ha/bohr^2
k_frozen-k = 0.49708, x0'.K.x0' = 0.49708 Ha/bohr^2
false minimum shift -2.2343e-05, dF/k -2.2344e-05 bohr
its true energy excess 5.6815e-10, dF^2/2k 5.6818e-10 Ha
HfO2 MOLECULE (PBE, def2-SVP, Hf core potential, grid level 1)
bonds 1.80 angstrom, angle 107 deg, 28 electrons, 60 basis functions
total energy -5394.5266 eV
force on O: fixed coefficients -0.0279, -dE/dr -0.0288, analytic -0.0301 eV/A
k = 37.926, k_frozen = 75.412, Dk = 37.486 eV/A^2
harmonic estimate of relaxed bond 1.7993 angstrom
lag 0.020 A: dE = 7.4795e-03 eV, dF = -7.4160e-01 eV/A, Dk d^2/2 = 7.4972e-03 eV, Dk d = 7.4972e-01 eV/A
lag 0.010 A: dE = 1.8720e-03 eV, dF = -3.7283e-01 eV/A, Dk d^2/2 = 1.8743e-03 eV, Dk d = 3.7486e-01 eV/A
lag 0.005 A: dE = 4.6827e-04 eV, dF = -1.8692e-01 eV/A, Dk d^2/2 = 4.6857e-04 eV, Dk d = 1.8743e-01 eV/A
smallest lag: |dF| / bound = 0.9976
real SCF run: cycle, energy error eV, last energy change eV, |force error| eV/A, bound eV/A
   5  1.221e-01  8.796e-01  2.522e-01  3.026e+00
   6  4.303e-02  7.908e-02  1.378e-01  1.796e+00
   7  7.706e-03  3.532e-02  7.487e-02  7.601e-01
   8  4.345e-03  3.361e-03  8.063e-03  5.708e-01
   9  2.439e-05  4.321e-03  4.548e-03  4.276e-02
energy error that, in this basis, guarantees the fixed-coefficient force to 0.01 eV/A: 1.334e-06 eV
energy error that, in this basis, guarantees the fixed-coefficient force to 0.001 eV/A: 1.334e-08 eV
energy error 1e-05 eV: worst force error 0.0274 eV/A, bond shift 0.00072 A
ROUGH CRYSTAL ESTIMATE (molecular Dk, far too small for plane waves): k_soft 2.0 eV/A^2, effective charge 2.5 e, volume 33.0 A^3
O shift 0.01369 A, polarization error 1.662 uC/cm2, energy excess 1.874e-04 eV
neglected, functional: LDA-PBE force -0.6552 eV/A, bond shift -0.0173 A
neglected, O motion at 300 K along the bond, other atoms fixed: rms 0.0370 A
OK
```
